# Counting oxygen in the dimer and back bonds of Si(001)-2x1: test program

```python
# Result under test: on Si(001)-2x1, one O atom in every dimer bond and every
# back bond makes 5/2 O per first-layer Si; layer 1 is Si3+, layer 2 is Si2+.
# Oxidation state = number of Si-O bonds of a Si atom (formal label).
# a: cubic lattice parameter; s = a/sqrt(2): surface lattice spacing.
# Lengths are in nm. Python layer index 0 is the first (top) layer.
# Bonds and Si-O neighbours are found from distances in a periodic slab.
import numpy as np
from scipy import constants as const

a = const.value('lattice parameter of silicon') * 1e9
s = a / np.sqrt(2)
bulk_bond = np.sqrt(3) * a / 4
dimer_length = 0.235          # rough value
bond_cutoff = 0.28            # between first and second Si neighbours
oxygen_cutoff = 0.18          # between first and second Si-O neighbours
NX, NY = 8, 8                 # surface sites along and across the dimer axis
N_SITES = NX * NY
box = np.array([NX * s, NY * s])
DIMER, BACK, DEEP = (0, 0), (0, 1), (1, 2)


def build(dimer, back, tilt=0.0):
    """Five-layer slab; dimers lie along x, back bonds mainly along y."""
    offsets = [(0, 0), (0, .5), (.5, .5), (.5, 0), (0, 0)]
    positions, layers = [], []
    for level, (ox, oy) in enumerate(offsets):
        for i in range(NX):
            for j in range(NY):
                x, y, z = (i + ox) * s, (j + oy) * s, -level * a / 4
                if level == 0:
                    side = 1 if i % 2 == 0 else -1
                    shift = (s - dimer) / 2
                    x += side * shift
                    z = -a / 4 + np.sqrt(back**2 - (s / 2)**2 - shift**2)
                    z += side * tilt * (-1)**(i // 2 + j)
                positions.append((x, y, z))
                layers.append(level)
    return np.array(positions), np.array(layers)


def separations(start, end):
    """Nearest-image vectors from each start point to each end point."""
    d = end[None, :, :] - start[:, None, :]
    d[..., :2] -= box * np.round(d[..., :2] / box)
    return d


def find_bonds(positions):
    d = separations(positions, positions)
    r = np.linalg.norm(d, axis=2)
    first, second = np.where(np.triu(r < bond_cutoff, 1))
    return first, second, d


def oxidize(positions, layers, kinds, cap=False):
    """Place O atoms, then count Si-O neighbours by distance."""
    first, second, d = find_bonds(positions)
    oxygen = [positions[i] + d[i, j] / 2 for i, j in zip(first, second)
              if (layers[i], layers[j]) in kinds]
    if cap:
        for i in np.where(layers == 0)[0]:
            partners = np.r_[second[first == i], first[second == i]]
            units = [d[i, j] / np.linalg.norm(d[i, j]) for j in partners]
            away = -np.sum(units, axis=0)
            oxygen.append(positions[i] + 0.163 * away / np.linalg.norm(away))
    r = np.linalg.norm(separations(positions, np.array(oxygen)), axis=2)
    return len(oxygen), np.sum(r < oxygen_cutoff, axis=1)


flat, layers = build(dimer_length, bulk_bond)
first, second, vectors = find_bonds(flat)
coordination = np.bincount(np.r_[first, second], minlength=len(flat))

# The slab is diamond below the surface, with one dangling bond per top atom.
assert np.all(coordination[layers == 0] == 3)
assert np.all(coordination[(layers == 1) | (layers == 2)] == 4)
probe = np.where(layers == 2)[0][0]
partners = np.r_[second[first == probe], first[second == probe]]
arms = np.array([vectors[probe, j] / bulk_bond for j in partners])
cosines = (arms @ arms.T)[np.triu_indices(4, 1)]
assert np.allclose(cosines, -1 / 3, atol=1e-10)
pair_layers = list(zip(layers[first], layers[second]))
dimers_per_site = sum(p == DIMER for p in pair_layers) / N_SITES
backs_per_site = sum(p == BACK for p in pair_layers) / N_SITES
assert dimers_per_site == 0.5 and backs_per_site == 2

# Main count, partial fillings, and surfaces on which the answer could change.
buckled, _ = build(dimer_length, bulk_bond, tilt=0.035)
ideal, _ = build(s, bulk_bond)
cases = [
    ('dimer bonds only', flat, {DIMER}, False, 0.5, (1, 0, 0)),
    ('back bonds only', flat, {BACK}, False, 2.0, (2, 2, 0)),
    ('dimer + back bonds', flat, {DIMER, BACK}, False, 2.5, (3, 2, 0)),
    ('same, buckled dimers', buckled, {DIMER, BACK}, False, 2.5, (3, 2, 0)),
    ('unreconstructed', ideal, {DIMER, BACK}, False, 2.0, (2, 2, 0)),
    ('full, OH-capped', flat, {DIMER, BACK}, True, 3.5, (4, 2, 0))]
print('Bonds per first-layer atom: dimer %.1f, back %.1f'
      % (dimers_per_site, backs_per_site))
print('Dangling bonds per first-layer atom: %d' % (4 - coordination[0]))
print('Filling: O per surface atom; states of layers 1, 2, 3')
content = {}
for name, positions, kinds, cap, expected, expected_states in cases:
    number, states = oxidize(positions, layers, kinds, cap)
    for level in range(3):
        assert np.all(states[layers == level] == expected_states[level])
    assert number / N_SITES == expected
    bond_ends = 2 * number - (N_SITES if cap else 0)
    assert states.sum() == bond_ends
    content[name] = number / N_SITES
    shown = [int(states[layers == level][0]) for level in range(3)]
    print('  %-21s %.1f; %d, %d, %d' % (name, content[name], *shown))
full = content['dimer + back bonds']

# Areal densities and equivalent oxide thickness.
site_density = N_SITES / np.prod(box)             # nm^-2
assert np.isclose(site_density, 2 / a**2, rtol=1e-12)
oxygen_density = full * site_density
oxide_mass_density = 2.2                          # g/cm3, rough value
molar_mass = 28.085 + 2 * 15.999                  # g/mol
oxide_units = oxide_mass_density / molar_mass * const.N_A * 1e-21  # nm^-3
thickness = oxygen_density / (2 * oxide_units)
print('Lattice parameter a: %.4f nm' % a)
print('Surface lattice spacing: %.4f nm' % s)
print('Bulk Si-Si bond length: %.4f nm' % bulk_bond)
print('Dimer length used (rough): %.3f nm' % dimer_length)
print('Surface atom density: %.3e cm^-2' % (site_density * 1e14))
print('Oxygen density, bonds full: %.3e cm^-2' % (oxygen_density * 1e14))
print('SiO2 mass density used (rough): %.1f g/cm3' % oxide_mass_density)
print('SiO2 unit density: %.3e cm^-3' % (oxide_units * 1e21))
print('Equivalent SiO2 thickness: %.3f nm' % thickness)
print('O/Si ratio in the two oxidized layers: %.2f' % (full / 2))

# Neglected effect: some oxygen goes into bonds between layers 2 and 3.
f = 0.10
q = 5 * f / 4
share3 = (1 - f)**3
share2 = ((1 - f)**2 * (1 - q)**2 + 4 * f * (1 - f) * q * (1 - q)
          + f**2 * q**2)
bonds = np.column_stack([first, second])
upper = bonds[[p in (DIMER, BACK) for p in pair_layers]]
deep = bonds[[p == DEEP for p in pair_layers]]
rng = np.random.default_rng(7)
trials = 4000
sampled3 = sampled2 = sampled_oxygen = 0.0
for _ in range(trials):
    filled = np.vstack([upper[rng.random(len(upper)) > f],
                        deep[rng.random(len(deep)) < q]])
    states = np.bincount(filled.ravel(), minlength=len(flat))
    sampled3 += np.mean(states[layers == 0] == 3) / trials
    sampled2 += np.mean(states[layers == 1] == 2) / trials
    sampled_oxygen += len(filled) / N_SITES / trials
# Sampling errors are near 0.001 to 0.002 for these numbers of atoms.
assert abs(sampled3 - share3) < 0.008
assert abs(sampled2 - share2) < 0.008
assert abs(sampled_oxygen - full) < 0.01
print('Oxygen fraction moved deeper (chosen): %.2f' % f)
print('Filling probability of deeper bonds: %.3f' % q)
print('Si3+ share of layer 1: formula %.3f, sampled %.3f'
      % (share3, sampled3))
print('Si2+ share of layer 2: formula %.3f, sampled %.3f'
      % (share2, sampled2))

# Neglected effect: isolated missing dimers, without rebonding.
vacancies = [[0, NY], [4 * NY + 4, 5 * NY + 4]]
for count in (1, 2):
    removed = np.concatenate(vacancies[:count])
    kept = np.setdiff1d(np.arange(len(flat)), removed)
    number, states = oxidize(flat[kept], layers[kept], {DIMER, BACK})
    d = count / (N_SITES / 2)
    second_states = states[layers[kept] == 1]
    assert np.isclose(number / N_SITES, 2.5 * (1 - d))
    assert np.isclose(np.mean(second_states == 1), 2 * d)
    assert np.all(states[layers[kept] == 0] == 3)
    print('Missing dimers %.2f %%: O per original site %.3f'
          % (100 * d, number / N_SITES))
    print('  Si1+ share of layer 2: %.2f %%'
          % (100 * np.mean(second_states == 1)))

# Neglected effect: the inserted bridges need more room than Si-Si bonds.
# Raising the first layer and moving each dimer atom sideways meets the Si-Si
# distances only. O-Si-O angles and O-O distances would stay badly strained,
# so this is not a geometry in which the oxygen really fits.
si_o_length, bridge_angle = 0.161, 144.0          # nm, degrees; rough values
bridge = 2 * si_o_length * np.sin(np.radians(bridge_angle / 2))
lifted, _ = build(bridge, bridge)
lifted_lengths = np.linalg.norm(separations(lifted, lifted), axis=2)
assert np.allclose(lifted_lengths[upper[:, 0], upper[:, 1]], bridge)
rise = lifted[0, 2] - flat[0, 2]
assert rise > 0
print('Si-O length used (rough): %.3f nm' % si_o_length)
print('Si-O-Si angle used (rough): %.0f degrees' % bridge_angle)
print('Si-Si distance across a bridge: %.3f nm' % bridge)
print('Stretch relative to bulk bond: %.0f %%'
      % (100 * (bridge / bulk_bond - 1)))
print('First-layer rise to match Si-Si distances only: %.3f nm' % rise)
print('finished without a failed check')
```

Output:

```
Bonds per first-layer atom: dimer 0.5, back 2.0
Dangling bonds per first-layer atom: 1
Filling: O per surface atom; states of layers 1, 2, 3
  dimer bonds only      0.5; 1, 0, 0
  back bonds only       2.0; 2, 2, 0
  dimer + back bonds    2.5; 3, 2, 0
  same, buckled dimers  2.5; 3, 2, 0
  unreconstructed       2.0; 2, 2, 0
  full, OH-capped       3.5; 4, 2, 0
Lattice parameter a: 0.5431 nm
Surface lattice spacing: 0.3840 nm
Bulk Si-Si bond length: 0.2352 nm
Dimer length used (rough): 0.235 nm
Surface atom density: 6.781e+14 cm^-2
Oxygen density, bonds full: 1.695e+15 cm^-2
SiO2 mass density used (rough): 2.2 g/cm3
SiO2 unit density: 2.205e+22 cm^-3
Equivalent SiO2 thickness: 0.384 nm
O/Si ratio in the two oxidized layers: 1.25
Oxygen fraction moved deeper (chosen): 0.10
Filling probability of deeper bonds: 0.125
Si3+ share of layer 1: formula 0.729, sampled 0.729
Si2+ share of layer 2: formula 0.660, sampled 0.658
Missing dimers 3.12 %: O per original site 2.422
  Si1+ share of layer 2: 6.25 %
Missing dimers 6.25 %: O per original site 2.344
  Si1+ share of layer 2: 12.50 %
Si-O length used (rough): 0.161 nm
Si-O-Si angle used (rough): 144 degrees
Si-Si distance across a bridge: 0.306 nm
Stretch relative to bulk bond: 30 %
First-layer rise to match Si-Si distances only: 0.122 nm
finished without a failed check
```
